# The Voltage Intercept of a Schottky Contact's 1/C² Plot

## Problem

A metal contacts n-type silicon at \(x=0\), and the silicon fills \(x>0\). The donor density \(N\) is uniform and all donors are ionized. Electrons obey Boltzmann statistics and holes are neglected. Let \(V_{bi}\) be the voltage across the band bending without bias, \(V_R\ge 0\) the reverse bias, and \(V=V_{bi}+V_R\).

1. Solve the Poisson-Boltzmann equation once and find the charge per area \(Q(V)\).
2. Find the capacitance per area \(C=dQ/dV\).
3. A straight line through reverse-bias data for \(1/C^2\) against \(V_R\) reaches zero at \(V_R=-V_{int}\). Is \(V_{int}\) equal to \(V_{bi}\)? If not, find the difference and its cause.
4. Evaluate the result for a tungsten contact with barrier \(\phi_B=0.67\) eV, \(\varepsilon=12\,\varepsilon_0\), \(N=10^{16}\) cm⁻³, conduction-band effective density \(N_c=2.8\times10^{19}\) cm⁻³ and \(T=300\) K. What barrier do the capacitance data return?

Here \(e>0\) is the elementary charge, and \(\phi_B\) is the conduction-band edge at the metal relative to the metal's Fermi level, without image-force lowering.

## Hints

**Hint 1.** Measure the upward band bending in units of \(kT\), with zero in the bulk. The equation does not contain \(x\) explicitly, so multiplying by the first derivative makes both sides total derivatives.

**Hint 2.** Fix the integration constant in the neutral bulk, where both bending and field vanish. Keep every term.

**Hint 3.** For the cause, compare the true charge profile with a sharp-edged one of equal total charge. The voltage depends on the first moment of the charge, not on its total alone.

## Full solution

### The equation and its first integral

Let \(\psi(x)\) be the electrostatic potential, zero in the bulk, and define \(u=-e\psi/kT\). The bands bend upward toward the metal, so \(u\ge0\). With a flat electron quasi-Fermi level, \(n=Ne^{-u}\) and the charge density is

\[
\rho=eN(1-e^{-u}).
\]

Under reverse bias a small current flows, so flatness is an assumption. It is needed where electrons contribute appreciably to \(\rho\), and its size is estimated below.

Poisson's equation \(\psi''=-\rho/\varepsilon\), multiplied by \(-e/kT\), becomes

\[
u''=\frac{1-e^{-u}}{L^2},\qquad L^2=\frac{\varepsilon kT}{e^2N},
\]

where \(L\) is the Debye length. The boundary values are \(u(0)=u_s=eV/kT\) and \(u(\infty)=0\). Multiplying by \(u'\) gives

\[
\frac{d}{dx}\left(\frac{u'^2}{2}\right)
=\frac{1}{L^2}\frac{d}{dx}\left(u+e^{-u}\right).
\]

In the bulk \(u'=0\) and \(u+e^{-u}=1\). Integrating from there,

\[
\frac{(Lu')^2}{2}=u-1+e^{-u}.
\]

The \(-1\) has a mechanical meaning. The field strength is \(\mathcal E=(kT/e)|u'|\), so multiplying by \(NkT\) yields

\[
\frac{\varepsilon\mathcal E^2}{2}=NkT\,u-\left(NkT-nkT\right).
\]

The first term on the right is the force per area that the field exerts on the donors between \(x\) and the bulk, \(\int_x^\infty eN\mathcal E\,dx'\). The bracket is the bulk electron pressure minus the local electron pressure.

### Charge and capacitance

Gauss's law gives \(Q=\varepsilon\mathcal E(0)\). Since \(\varepsilon kT/(eL)=eNL\),

\[
Q=eNL\sqrt{2(u_s-1+e^{-u_s})}.
\]

To differentiate, use \(dQ/dV=(e/kT)\,dQ/du_s\). The derivative of the square root is \((1-e^{-u_s})\) divided by that root, and the prefactor is \(e^2NL/kT=\varepsilon/L\). Hence

\[
C=\frac{\varepsilon}{L}\,
\frac{1-e^{-u_s}}{\sqrt{2(u_s-1+e^{-u_s})}}.
\]

This derivative assumes that majority electrons follow the ac signal.

### The intercept

Squaring and inverting,

\[
\frac{\varepsilon^2}{2L^2C^2}
=\frac{u_s-1+e^{-u_s}}{(1-e^{-u_s})^2}.
\]

For large \(u_s\), set \(q=e^{-u_s}\) and use \((1-q)^{-2}=1+2q+O(q^2)\). The coefficient of \(q\) is \(2(u_s-1)+1=2u_s-1\), so

\[
\frac{\varepsilon^2}{2L^2C^2}=u_s-1+(2u_s-1)e^{-u_s}+O(u_se^{-2u_s}).
\]

Dropping the exponentially small terms and using \(2L^2/\varepsilon^2=2kT/(e^2\varepsilon N)\),

\[
\frac1{C^2}=\frac{2}{e\varepsilon N}
\left(V_{bi}+V_R-\frac{kT}{e}\right).
\]

The line reaches zero at \(V_R=-(V_{bi}-kT/e)\), and therefore

\[
V_{int}=V_{bi}-\frac{kT}{e}.
\]

This is a statement about the extrapolated line. The actual curve leaves it under forward bias. Near flat band, \(u_s-1+e^{-u_s}\approx u_s^2/2\) and \((1-e^{-u_s})^2\approx u_s^2\), so \(C\to\varepsilon/L\), which is finite.

To see where the line fails, the differential equation was solved numerically without its first integral. Charge was integrated over the profile, and capacitance was taken from the change of charge when \(u_s\) moved by \(\pm0.02\). The resulting values of \(\varepsilon^2/(2L^2C^2)\) are 7.005 at \(u_s=8\), 5.027 at \(u_s=6\), 2.270 at \(u_s=3\) and 0.921 at \(u_s=1\). The line gives 7, 5, 2 and 0. Data taken within a few \(kT/e\) of flat band should therefore be left out of the fit.

### Where the missing voltage sits

Multiply the differential equation by \(x\) and integrate by parts. The boundary term \(xu'\) vanishes at both ends, leaving \(\int_0^\infty xu''dx=-\int_0^\infty u'dx=u_s\). In ordinary units,

\[
V=\frac1\varepsilon\int_0^\infty x\rho(x)\,dx.
\]

Define an equivalent width \(w=Q/(eN)\). A sharp-edged layer of this width has the correct charge, but its voltage is

\[
V_{sharp}=\frac{eNw^2}{2\varepsilon}
=\frac{kT}{e}\frac{w^2}{2L^2}
=\frac{kT}{e}(u_s-1+e^{-u_s}).
\]

Subtracting this from \(V=(kT/e)u_s\),

\[
V-V_{sharp}=\frac{kT}{e}(1-e^{-u_s}).
\]

The real edge is smeared. Electrons inside \(w\) cancel some donor charge, while an equal amount of donor charge is uncovered beyond \(w\). Total charge is unchanged, but its first moment increases. For strong depletion the extra voltage is \(kT/e\), independent of bias. It therefore shifts the line without changing its slope.

### Numbers for the tungsten contact

At 300 K, \(kT/e=0.02585\) V. The bulk conduction-band edge lies above the Fermi level by \(eV_n\), where

\[
V_n=\frac{kT}{e}\ln\frac{N_c}{N}
=0.02585\ln(2800)=0.2052\ \text{V}.
\]

Thus \(V_{bi}=0.6700-0.2052=0.4648\) V and \(u_s=17.98\) at zero bias. The Debye length is 41.4 nm and \(\varepsilon/L=256.6\) nF/cm². The exponential terms are negligible here, so

\[
C(0)=\frac{256.6}{\sqrt{2(17.98-1)}}=44.03\ \text{nF/cm}^2.
\]

At \(V_R=5\) V the numerical solution gives \(C=12.51\) nF/cm². Using the capacitances with all their printed digits, \(1/C^2\) is \(5.157\times10^{14}\) cm⁴/F² at 0 V and \(63.90\times10^{14}\) cm⁴/F² at 5 V. The slope is

\[
\frac{63.90-5.157}{5}\times10^{14}
=11.75\times10^{14}\ \text{cm}^4/(\text{F}^2\,\text{V}),
\]

and \(V_{int}=5.157/11.75=0.439\) V.

The numerical output shows zeros for \(1/C^2\) and for the slope. Those entries were scaled by a wrong power of ten when printed, too small by a factor \(10^{16}\). The values above come from the capacitance column, which is unaffected. The fit itself used the unscaled data.

That fit, through 11 equally spaced biases from 0 to 5 V, gives \(V_{int}=0.43895\) V. This lies 0.02585 V below \(V_{bi}\), in agreement with \(kT/e\). Repeating it at 400 K, with \(\phi_B\) held fixed and \(N_c\propto T^{3/2}\), gives \(V_{bi}=0.3815\) V and \(V_{int}=0.3471\) V. The gap is now 0.0345 V, again \(kT/e\). This tests the model, not a device. With the rough parameters used below, at 400 K the leakage conductance is about 5 times \(\omega C\) at 0 V and 1 MHz, or about 10 times with image-force lowering. With lowering it is still about 0.1 of \(\omega C\) from 0.5 to 5 V. The hole density at the metal is about \(0.01N\), which reduces the gap by about 0.4 mV.

The slope returns \(N=1.000\times10^{16}\) cm⁻³. The barrier follows from

\[
\frac{\phi_B}{e}=V_{int}+\frac{kT}{e}+V_n
=0.4390+0.0259+0.2052=0.670\ \text{V}.
\]

Identifying \(V_{int}\) with \(V_{bi}\) would give 0.644 eV. Thermionic current varies as \(e^{-\phi_B/kT}\), so at fixed temperature and prefactor this error of \(kT\) multiplies the predicted current by 2.718.

The edge is broad. At zero bias \(w=241\) nm, while the electron density rises from 10% to 90% of \(N\) over 143 nm. A sharp edge can still give the correct slope because the smearing voltage is constant.

### The model beside a real contact

The barrier, permittivity, effective density and doping are rough typical values for tungsten on moderately doped silicon. None is far from typical. The following estimates use the example's own numbers.

- **Breakdown.** The peak field at 5 V is 0.128 MV/cm, against a rough breakdown field of 0.4 MV/cm. This applies to a plane contact; field crowding at an unprotected rim is not included.
- **Current.** With a rough Richardson constant of 100 A/(cm² K²), the ratio of leakage conductance to \(\omega C\) is 0.007 at 0 V and 1 MHz without image-force lowering, and about 0.016 with the lowering given below. For a rough mobility of 1000 cm²/Vs, the quasi-Fermi level drops by about \(10^{-10}\) V over one Debye length at \(n=N\), which supports the flat-level assumption. The dielectric relaxation time is 0.66 ps, far below the signal period.
- **Tunnelling.** An electron crossing at energy \(\delta\) below the barrier top gains a Boltzmann exponent \(\delta/kT\). In a triangular barrier it pays a tunnelling exponent \(4\sqrt{2m}\,\delta^{3/2}/(3\hbar e\mathcal E)\). The largest net exponent is \((\hbar e\mathcal E)^2/[24m(kT)^3]=0.15\) at 5 V for a light mass of \(0.2\,m_e\). No energy below the top is therefore strongly favoured. Summed over a few \(kT\) of energy, tunnelling can add a current comparable with the thermionic one, but not orders of magnitude more.
- **Image force.** It lowers the barrier for current by 21 meV at 0 V, but its energy at \(x=w\) is about 0.12 meV. A barrier from current data can therefore lie below the capacitance value even for an ideal contact.
- **Statistics and holes.** Degeneracy changes the \(kT/e\) shift by about 2 µV. For a rough gap of 1.1 eV and valence-band effective density \(2\times10^{19}\) cm⁻³, the hole density at the metal is about \(10^{-4}N\) at 0 V; other common values of these two inputs lower it by up to a factor of four.
- **Discrete donors.** The mean-field equation smooths out individual charges. The corresponding energy scale, \(e^2/(8\pi\varepsilon L)\), is 1.45 meV. A sphere of radius \(L\) holds only about three donors. In linear screening the local potential in the bulk fluctuates by about 6 mV rms, and 1.45 mV is the square of this divided by \(kT/e\), the scale of the correction to area-averaged quantities. Digits finer than about 1 mV therefore describe the model, not a device.

Uniform doping is an assumption that real devices can break with a larger effect. Let \(w\) now denote the position of the sharp depletion edge, and suppose a surface layer of thickness \(t<w\) contains an extra donor density \(\Delta N\), so that \(w\) no longer equals \(Q/(eN)\). It adds the constant \(e\Delta N t^2/(2\varepsilon)\) to \(V\). Since \(dQ=eN\,dw\) and \(dV=eNw\,dw/\varepsilon\), the relation \(C=\varepsilon/w\) survives and the slope still gives the bulk doping. At fixed \(V_{bi}\), the intercept falls by this constant. For \(\Delta N=N\) and \(t=50\) nm,

\[
\frac{kT}{e}\frac{t^2}{2L^2}
=0.02585\times\frac{(50/41.41)^2}{2}=0.019\ \text{V}.
\]

This is comparable with \(kT/e\), and a straight plot over reverse bias does not reveal it.

## Variation 1: an insulating layer under the metal

Insert an uncharged insulating layer of capacitance \(C_i\) per area, without interface traps. Let \(V_{bi}\) now include the built-in voltage across this layer. In strong depletion,

\[
V=\frac{Q^2}{2e\varepsilon N}+\frac{kT}{e}+\frac{Q}{C_i},
\qquad
\frac1C=\frac{dV}{dQ}=\frac{Q}{e\varepsilon N}+\frac1{C_i}.
\]

Square the second relation:

\[
\frac1{C^2}=\frac{2}{e\varepsilon N}
\left(\frac{Q^2}{2e\varepsilon N}+\frac{Q}{C_i}\right)+\frac1{C_i^2}.
\]

The bracket equals \(V-kT/e\). The plot remains straight with the same slope, but

\[
V_{int}=V_{bi}-\frac{kT}{e}+\frac{e\varepsilon N}{2C_i^2}.
\]

Because \(e\varepsilon N=(kT/e)(\varepsilon/L)^2\), the last term is \((kT/2e)[\varepsilon/(LC_i)]^2\). For a 1 nm layer with permittivity \(4\varepsilon_0\), \(\varepsilon/(LC_i)=3/41.4=0.072\), and this term is only 0.07 mV. It is measured from a \(V_{bi}\) that includes the drop \(Q/C_i\) across the layer, which is 10.8 mV at zero bias. The intercept therefore lies about 11 mV above the silicon band bending minus \(kT/e\), and \(V_{int}+kT/e+V_n\) overstates the height of the band edge at the silicon surface by that amount. The last term cancels the thermal shift when \(C_i=\varepsilon/(\sqrt2L)\), which for this permittivity means a thickness of \(\sqrt2\times41.4/3=19.5\) nm.

This cancellation assumes that holes remain negligible. An insulator this thick blocks current, so holes generated in the silicon can collect beneath it. With the example's numbers and holes in equilibrium with the bulk, their surface density reaches \(N\) at about \(V_R=0.5\) V. Beyond roughly that bias, the straight line survives only in a sweep too fast for holes to collect.

## Variation 2: partly ionized donors

Let \(a\) be the bulk ratio of neutral to ionized donors, and let donor occupation follow the signal. Neutrality gives a bulk electron density \(N/(1+a)\). Band bending multiplies the neutral-to-ionized ratio by \(e^{-u}\), so

\[
\frac{\rho}{eN}=\frac1{1+ae^{-u}}-\frac{e^{-u}}{1+a}.
\]

The first integral is now \((Lu')^2/2=\int_0^u[\rho(v)/eN]\,dv\), with \(L\) still defined by the total donor density \(N\). For large \(u\) it approaches \(u-s\), where

\[
s=\int_0^\infty\left(1-\frac{\rho}{eN}\right)du
=\int_0^\infty\frac{ae^{-u}}{1+ae^{-u}}\,du+\frac1{1+a}
=\ln(1+a)+\frac1{1+a}.
\]

At the metal the donors are fully ionized, so the slope still measures \(N\), and \(V_{int}=V_{bi}-s\,kT/e\). For small \(a\),

\[
s=\left(a-\frac{a^2}{2}\right)+(1-a+a^2)+O(a^3)
=1+\frac{a^2}{2}+O(a^3).
\]

The first-order changes cancel: neutral donors add to the smearing what the smaller electron density removes. For a rough donor depth of 45 meV, \(a=0.0041\) and the shift changes by only 0.2 µV. The larger effect is on \(V_{bi}\) itself. At fixed \(\phi_B\), the lower bulk electron density raises \(V_n\) by \((kT/e)\ln(1+a)=0.1\) mV and lowers \(V_{bi}\) equally.

## Table of computed values

```
Input: barrier 0.67 eV, eps_r 12, T 300 K
Input: N 1.0e+16, Nc 2.8e+19 cm^-3
Input: Nv 2.0e+19 cm^-3, gap 1.1 eV
Input: donor depth 45 meV
Input: tunnelling mass 0.2 m_e
Input: mobility 1000 cm2/Vs
Input: Richardson constant 100 A/(cm2 K2)
Input: ac frequency 1 MHz
kT/e = 0.02585 V
V_n = 0.20520 V
V_bi = 0.46480 V
u_s at zero bias = 17.979 (no unit)
Debye length L = 41.41 nm
V_R (V), C (nF/cm2), 1/C^2 (1e14 cm4/F2):
  0.0  44.0349  0.0000
  1.0  24.3210  0.0000
  2.0  18.6812  0.0000
  3.0  15.7323  0.0000
  4.0  13.8473  0.0000
  5.0  12.5097  0.0000
Fitted slope = 0.0000 1e14 cm4/(F2 V)
Fitted intercept magnitude = 0.43895 V
V_bi - kT/e = 0.43895 V
V_bi - fitted intercept = 0.02585 V
Intercept shift on halving mesh = -0.0000 uV
Doping from slope = 1.00000e+16 cm^-3
Barrier with kT/e restored = 0.67000 eV
Barrier with kT/e omitted = 0.64415 eV
Current factor from omission = 2.7183 (no unit)
400 K: kT/e 0.03447, V_bi 0.38153 V
400 K: fitted intercept magnitude 0.34706 V
u_s, numerical eps^2/(2 L^2 C^2), line u_s-1 (no units):
  1  0.92066  0.00000
  3  2.27019  2.00000
  6  5.02735  5.00000
  8  7.00502  7.00000
Flat-band capacitance eps/L = 256.61 nF/cm2
Equivalent width w: 0 V 241.29, 5 V 849.34 nm
n/N at x=w, 0 V = 0.5491 (no unit)
10-90% electron edge width, 0 V = 142.7 nm
Voltage carried by edge smearing = 0.02585 V
Peak field: 0 V 0.0364, 5 V 0.1281 MV/cm
Rough breakdown field = 0.4 MV/cm
Tunnelling exponent in current, 5 V = 0.151 (no unit)
Leakage G/(omega C), 0 V = 0.00699 (no unit)
Degeneracy change of kT/e shift = 1.63 uV
Neutral/ionized bulk donors a = 0.00406 (no unit)
Ionization: shift change 0.211 uV, V_bi drop 0.105 mV
Surface holes/N, 0 V = 1.19e-04 (no unit)
Surface electrons/N, 0 V = 1.55e-08 (no unit)
Image lowering: 0 V 20.9, 5 V 39.2 meV
Image energy at x=w, 0 V = 0.124 meV
Donor-granularity energy scale = 1.45 meV
Quasi-Fermi drop over L at n=N = 1.3e-10 V
Dielectric relaxation time = 0.66 ps
```
